**Magnetron field from current loops, and the racetrack as a root of B_z**

The program computes ψ = rA_φ and the components B_r and B_z of an axisymmetric magnetron from elliptic integrals; r and z are cylindrical coordinates and z = 0 is the target surface. It asserts that the single-loop formulas agree with direct Biot–Savart sums, and that the magnet field and the racetrack radius agree with an independent magnetic-charge model. It asserts that a contour of ψ has the same outer foot and top height as a line integrated along the field direction. The racetrack is the root of B_z on the target, and the line curvature there must be negative; a loop placed above the surface gives the same root as one below it, with the wrong curvature. For the example the output shows a racetrack at 18.42 mm with a parallel field of 35.50 mT. Two electrons released 4 mm to either side repeatedly cross this radius, drift round the axis in the same sense and have mean radii near 18.8 mm. The program also prints how the yoke, magnet recoil, heating, drift current and erosion change the result.

## Check in Python

```python
# Result under test: for an axisymmetric magnetron built from current loops,
# psi = r*A_phi (elliptic integrals) is constant along field lines, and the
# racetrack lies where d(psi)/dr = r*B_z = 0 on the target surface, provided
# the field line there bends towards the target (|B_r| falls with height).
# r, z: cylindrical coordinates in m, z = 0 is the target surface, z > 0 plasma.
# A set of loops is a tuple (radii, heights, currents). Magnets are sheets of
# surface current; an ideal iron yoke doubles their length by mirror images.
import numpy as np
from scipy import constants as const
from scipy.special import ellipk, ellipe
from scipy.optimize import brentq, minimize_scalar
from scipy.integrate import quad, solve_ivp

MU0, QE, ME = const.mu_0, const.e, const.m_e
MM = 1e-3


def psi(r, z, loops):
    a, z0, cur = loops
    r = np.asarray(r, float)[..., None]
    h = np.asarray(z, float)[..., None] - z0
    s = np.sqrt((a + r)**2 + h**2)
    m = 4*a*r/s**2
    return np.sum(MU0*cur*s/(2*np.pi)*((1 - m/2)*ellipk(m) - ellipe(m)), axis=-1)


def field(r, z, loops):
    """Return B_r, B_z; r is kept above 1 micrometre to avoid 0/0 on the axis."""
    a, z0, cur = loops
    r = np.maximum(np.asarray(r, float), 1e-6)[..., None]
    h = np.asarray(z, float)[..., None] - z0
    s2 = (a + r)**2 + h**2
    d2 = (a - r)**2 + h**2
    m = 4*a*r/s2
    K, E = ellipk(m), ellipe(m)
    c = MU0*cur/(2*np.pi*np.sqrt(s2))
    bz = np.sum(c*(K + (a*a - r*r - h*h)/d2*E), axis=-1)
    br = np.sum(c*h/r*(-K + (a*a + r*r + h*h)/d2*E), axis=-1)
    return br, bz


# ---------- geometry and materials (rough typical values) ----------
R_TARGET, R_CORE, R_IN, R_OUT = 38*MM, 9*MM, 30*MM, 34*MM
HEIGHT, GAP, REMANENCE = 15*MM, 15*MM, 1.2
NODES = 40


def magnet_loops(rem_core, rem_ring, yoke=True):
    """Core magnetised up, ring magnetised down."""
    length = 2*HEIGHT if yoke else HEIGHT
    x, w = np.polynomial.legendre.leggauss(NODES)
    heights = -GAP - length/2 + x*length/2
    sheets = [(R_CORE, rem_core), (R_IN, rem_ring), (R_OUT, -rem_ring)]
    a = np.concatenate([np.full(NODES, rad) for rad, _ in sheets])
    cur = np.concatenate([rem/MU0*w*length/2 for _, rem in sheets])
    return a, np.tile(heights, 3), cur


def zero_radius(z, loops, lo=5*MM, hi=28*MM):
    return brentq(lambda r: field(r, z, loops)[1], lo, hi, xtol=1e-13)


# ---------- single loop against a direct Biot-Savart sum ----------
la, lr, lz, li = 20*MM, 15*MM, 10*MM, 1000.0
one = (np.array([la]), np.array([0.0]), np.array([li]))
ang = np.arange(800)*2*np.pi/800
dist = np.sqrt(lr**2 + la**2 - 2*la*lr*np.cos(ang) + lz**2)
pre = MU0*li*la/(4*np.pi)*2*np.pi
psi_sum = lr*pre*np.mean(np.cos(ang)/dist)
br_sum = pre*np.mean(lz*np.cos(ang)/dist**3)
bz_sum = pre*np.mean((la - lr*np.cos(ang))/dist**3)
psi_one = float(psi(lr, lz, one))
br_one, bz_one = map(float, field(lr, lz, one))
assert np.allclose([psi_one, br_one, bz_one], [psi_sum, br_sum, bz_sum], rtol=1e-10)
m_one = 4*la*lr/((la + lr)**2 + lz**2)

# ---------- magnetron field against the magnetic-charge model ----------
mag = magnet_loops(REMANENCE, REMANENCE)


def charge_field(r, z):
    x, w = np.polynomial.legendre.leggauss(24)
    phi = np.arange(240)*2*np.pi/240
    br = bz = 0.0
    for lo, hi, sign in ((0.0, R_CORE, 1), (R_IN, R_OUT, -1)):
        rad = ((lo + hi)/2 + x*(hi - lo)/2)[:, None]
        area = (w*(hi - lo)/2)[:, None]*rad*2*np.pi/240
        for face, pole in ((-GAP, 1), (-GAP - 2*HEIGHT, -1)):
            dx, dy, dz = r - rad*np.cos(phi), -rad*np.sin(phi), z - face
            g = sign*pole*REMANENCE/(4*np.pi)*area/(dx**2 + dy**2 + dz**2)**1.5
            br += np.sum(g*dx)
            bz += np.sum(g*dz)
    return br, bz


for p in ((12*MM, 0.0), (25*MM, 4*MM), (36*MM, 10*MM)):
    assert np.allclose(field(*p, mag), charge_field(*p), rtol=1e-6, atol=1e-8)

# the yoke face must carry no tangential field; without the yoke it does
z_yoke = -GAP - HEIGHT
bare = magnet_loops(REMANENCE, REMANENCE, yoke=False)
assert abs(field(20*MM, z_yoke, mag)[0]) < 1e-9
assert abs(field(20*MM, z_yoke, bare)[0]) > 1e-3

# field components are derivatives of psi
step = 1e-5
for r, z in ((12*MM, 2*MM), (27*MM, 6*MM)):
    br, bz = field(r, z, mag)
    d_r = (psi(r + step, z, mag) - psi(r - step, z, mag))/(2*step)
    d_z = (psi(r, z + step, mag) - psi(r, z - step, mag))/(2*step)
    assert np.allclose([br, bz], [-d_z/r, d_r/r], rtol=1e-4, atol=1e-7)

# ---------- racetrack ----------
r_race = zero_radius(0.0, mag)
b_race = float(field(r_race, 0.0, mag)[0])
psi_max = float(psi(r_race, 0.0, mag))
r_charge = brentq(lambda r: charge_field(r, 0.0)[1], 5*MM, 28*MM)
r_peak = minimize_scalar(lambda r: -1e6*float(psi(r, 0.0, mag)), method='bounded',
                         bounds=(5*MM, 28*MM), options={'xatol': 1e-9}).x
assert abs(r_charge - r_race) < 1e-7 and abs(r_peak - r_race) < 2e-6
flux = quad(lambda r: 2*np.pi*r*charge_field(r, 0.0)[1], 0, r_race)[0]
assert abs(flux/(2*np.pi*psi_max) - 1) < 1e-6
r_apeak = minimize_scalar(lambda r: -1e3*float(psi(r, 0.0, mag))/r, method='bounded',
                          bounds=(3*MM, 28*MM), options={'xatol': 1e-8}).x
assert r_apeak < r_race - 1e-4
grid = np.linspace(1*MM, R_TARGET, 400)
roots_on_target = int(np.sum(np.diff(np.sign(field(grid, 0*grid, mag)[1])) != 0))
assert roots_on_target == 1
r_outer_root = zero_radius(0.0, mag, 40*MM, 120*MM)


def curvature(r, z, loops):
    up, down = field(r, z + step, loops)[0], field(r, z - step, loops)[0]
    return float((up - down)/(2*step)/field(r, z, loops)[0])


curv = curvature(r_race, 0.0, mag)
dr = 0.5*MM
sag = np.mean([brentq(lambda z: float(psi(r, z, mag)) - psi_max, -MM, MM, xtol=1e-13)
               for r in (r_race - dr, r_race + dr)])
assert curv < 0 and abs(2*sag/dr**2/curv - 1) < 0.02
# counter-example: a loop above the surface gives the same root, wrong bending
below = (np.array([la]), np.array([-lz]), np.array([li]))
above = (np.array([la]), np.array([lz]), np.array([li]))
r_b, r_a = zero_radius(0, below, la, 5*la), zero_radius(0, above, la, 5*la)
curv_b, curv_a = curvature(r_b, 0.0, below), curvature(r_a, 0.0, above)
assert abs(r_b - r_a) < 1e-9 and curv_b < 0 < curv_a

# ---------- null on the axis, separatrix, one traced arch ----------
z_null = brentq(lambda z: field(0.0, z, mag)[1], 0, 60*MM)
r_sep = brentq(lambda r: float(psi(r, 0.0, mag)), r_race, 45*MM)
FRACTION = 0.6
psi_line = FRACTION*psi_max
foot_in = brentq(lambda r: float(psi(r, 0, mag)) - psi_line, 1*MM, r_race, xtol=1e-13)
foot_out = brentq(lambda r: float(psi(r, 0, mag)) - psi_line, r_race, r_sep, xtol=1e-13)


def line_height(r):
    return brentq(lambda z: float(psi(r, z, mag)) - psi_line, 0, z_null, xtol=1e-13)


trace_r = np.linspace(foot_in, foot_out, 7)[1:-1]
trace_z = [line_height(r) for r in trace_r]
top = minimize_scalar(lambda r: -1e3*line_height(r), method='bounded',
                      bounds=(trace_r[0], trace_r[-1]), options={'xatol': 1e-8})
r_top, z_top = top.x, line_height(top.x)


def direction(_, y):
    b = np.array(field(y[0], y[1], mag))
    return b/np.hypot(*b)


def landed(_, y):
    return y[1]


def crown(_, y):
    return float(field(y[0], y[1], mag)[1])


landed.terminal, landed.direction = True, -1
ode = solve_ivp(direction, (0, 0.2), [foot_in, 1e-12], events=[landed, crown],
                rtol=1e-9, atol=1e-12, max_step=1*MM)
assert abs(ode.y_events[0][-1][0] - foot_out) < 1e-6
assert abs(ode.y_events[1][0][1] - z_top) < 1e-6

# ---------- two electrons released at rest from the target ----------
VOLT, SHEATH, OFFSET = 350.0, 1*MM, 4*MM
DT, STEPS = 1e-11, 20000
start = np.array([r_race - OFFSET, r_race + OFFSET])
pos = np.array([start, 0*start, 0*start])
vel = np.zeros((3, 2))


def cross(p, q):
    return np.array([p[1]*q[2] - p[2]*q[1], p[2]*q[0] - p[0]*q[2],
                     p[0]*q[1] - p[1]*q[0]])


path = np.empty((STEPS, 6, 2))
for n in range(STEPS):
    pos = pos + vel*DT/2
    rho = np.hypot(pos[0], pos[1])
    br, bz = field(rho, pos[2], mag)
    t = -QE*DT/(2*ME)*np.array([br*pos[0]/rho, br*pos[1]/rho, bz])
    push = QE/ME*2*VOLT/SHEATH*np.maximum(1 - pos[2]/SHEATH, 0)*DT/2
    vel[2] += push
    vel = vel + cross(vel + cross(vel, t), 2*t/(1 + np.sum(t*t, axis=0)))
    vel[2] += push
    pos = pos + vel*DT/2
    path[n, :3], path[n, 3:] = pos, vel
x, y, z, vx, vy, vz = (path[:, i] for i in range(6))
rad = np.hypot(x, y)
v_max = np.sqrt(2*QE*VOLT/ME)
momentum = ME*(x*vy - y*vx) - QE*psi(rad, z, mag)
drift_p = np.max(np.abs(momentum + QE*psi(start, 0*start, mag)))/(ME*v_max*r_race)
potential = -VOLT*np.maximum(1 - z/SHEATH, 0)**2
kinetic = ME*(vx**2 + vy**2 + vz**2)/2
drift_e = np.max(np.abs(kinetic/QE - potential - VOLT))/VOLT
assert drift_p < 0.02 and drift_e < 0.02
crossings = np.sum(np.diff(np.sign(rad - r_race), axis=0) != 0, axis=0)
mean_r, mean_z = rad.mean(axis=0), z.mean(axis=0)
turns = np.diff(np.unwrap(np.arctan2(y, x), axis=0)[[0, -1]], axis=0)[0]/(2*np.pi)
assert np.all(crossings >= 2) and np.all(np.abs(mean_r - r_race) < OFFSET)
assert turns[0]*turns[1] > 0 and np.min(np.abs(turns)) > 1

# ---------- sizes of neglected effects ----------
h_el = float(np.mean(mean_z))
r_high = zero_radius(h_el, mag)
r_bare = zero_radius(0.0, bare)
b_bare = float(field(r_bare, 0.0, bare)[0])
CHI = 0.05
z_mid = -GAP - HEIGHT/2
f_core = 1 + CHI*(float(field(0.0, z_mid, mag)[1])/REMANENCE - 1)
f_ring = 1 + CHI*(-float(field((R_IN + R_OUT)/2, z_mid, mag)[1])/REMANENCE - 1)
soft = magnet_loops(REMANENCE*f_core, REMANENCE*f_ring)
r_soft = zero_radius(0.0, soft)
b_soft = float(field(r_soft, 0.0, soft)[0])
TEMP_COEFF, HEATING = -0.0012, 40.0
hot_rem = REMANENCE*(1 + TEMP_COEFF*HEATING)
b_hot = float(field(r_race, 0.0, magnet_loops(hot_rem, hot_rem))[0])
I_DRIFT = 5.0
i_signed = -np.sign(turns[0])*I_DRIFT
with_plasma = (np.append(mag[0], [r_race, r_race]),
               np.append(mag[1], [h_el, 2*z_yoke - h_el]),
               np.append(mag[2], [i_signed, i_signed]))
r_plasma = zero_radius(0.0, with_plasma, r_race - 4*MM, r_race + 4*MM)
b_plasma = float(field(r_plasma, 0.0, with_plasma)[0])
ERODED = 3*MM
r_worn = zero_radius(-ERODED, mag)
b_worn = float(field(r_worn, -ERODED, mag)[0])
gyro_e = ME*v_max/(QE*b_race)
gyro_ion = np.sqrt(2*39.95*const.atomic_mass*QE*VOLT)/(QE*b_race)


def mm(v):
    return f"{float(v)/MM:.2f} mm"


def mt(v):
    return f"{float(v)*1e3:.2f} mT"


print("Single loop: radius", mm(la), " current", li, "A  point r,z", mm(lr), mm(lz))
print(f"  k^2 {m_one:.5f}  K {ellipk(m_one):.5f}  E {ellipe(m_one):.5f}")
print(f"  psi {psi_one*1e6:.4f} T mm2, direct sum {psi_sum*1e6:.4f} T mm2")
print("  B_r", mt(br_one), " B_z", mt(bz_one))
print("  direct sums: B_r", mt(br_sum), " B_z", mt(bz_sum))
print("Target radius", mm(R_TARGET), " core magnet radius", mm(R_CORE))
print("Ring magnet radii", mm(R_IN), mm(R_OUT), " magnet height", mm(HEIGHT))
print("Magnet top to target surface", mm(GAP), " remanence", REMANENCE, "T")
print("Loops per current sheet", NODES, " sheets 3")
print("B_z at target centre", mt(field(0.0, 0.0, mag)[1]))
for r in (10*MM, 15*MM, 20*MM, 25*MM, 30*MM):
    b = field(r, 0.0, mag)
    print("  surface r", mm(r), f" psi {float(psi(r, 0.0, mag))*1e6:.3f} T mm2",
          " B_r", mt(b[0]), " B_z", mt(b[1]))
print("Racetrack radius", mm(r_race), " charge model", mm(r_charge))
print("Field at racetrack", mt(b_race))
print(f"psi at racetrack {psi_max*1e6:.3f} T mm2, flux {flux*1e6:.2f} uWb")
print("Radius of the maximum of A_phi itself", mm(r_apeak))
print("Roots on target", roots_on_target, " next root outward", mm(r_outer_root))
print(f"Line curvature at racetrack {curv*MM:.4f} per mm, radius", mm(1/abs(curv)))
print("Loop below/above surface by", mm(lz), ": common root", mm(r_b))
print(f"  curvature below {curv_b*MM:.4f}, above {curv_a*MM:.4f} per mm")
print("Axial null height", mm(z_null), " separatrix outer foot", mm(r_sep))
print(f"Traced line psi/psi_max {FRACTION}, psi {psi_line*1e6:.3f} T mm2")
print("  feet", mm(foot_in), mm(foot_out), " top r,z", mm(r_top), mm(z_top))
for r, h in zip(trace_r, trace_z):
    print("  line point r", mm(r), " z", mm(h))
print("  outer foot by integrating B direction", mm(ode.y_events[0][-1][0]))
print("Sheath", VOLT, "V over", mm(SHEATH), f" orbit time {DT*STEPS*1e9:.0f} ns")
for i in range(2):
    print("  electron from r", mm(start[i]), " range", mm(rad[:, i].min()),
          mm(rad[:, i].max()), " mean r", mm(mean_r[i]))
    print("    mean z", mm(mean_z[i]), " max z", mm(z[:, i].max()),
          f" crossings {crossings[i]}  turns {turns[i]:.2f}")
print(f"Momentum error {drift_p*100:.3f} %, energy error {drift_e*100:.3f} %")
print("Electron gyroradius at full voltage", mm(gyro_e))
print("Ar+ gyroradius at full voltage", mm(gyro_ion))
print("B_z = 0 radius at mean electron height", mm(h_el), "is", mm(r_high))
print("No yoke: radius", mm(r_bare), " field", mt(b_bare))
print(f"Recoil susceptibility {CHI}: factors core {f_core:.4f} ring {f_ring:.4f}")
print("  radius", mm(r_soft), " field", mt(b_soft))
print(f"Heating {HEATING:.0f} K at {TEMP_COEFF*100:.2f} %/K: field", mt(b_hot))
print("Drift current", I_DRIFT, "A: radius", mm(r_plasma), " field", mt(b_plasma))
print("Eroded by", mm(ERODED), ": radius", mm(r_worn), " field", mt(b_worn))
print("tests ok")
```

Output:

```
Single loop: radius 20.00 mm  current 1000.0 A  point r,z 15.00 mm 10.00 mm
  k^2 0.90566  K 2.60554  E 1.10011
  psi 2.3702 T mm2, direct sum 2.3702 T mm2
  B_r 13.83 mT  B_z 17.94 mT
  direct sums: B_r 13.83 mT  B_z 17.94 mT
Target radius 38.00 mm  core magnet radius 9.00 mm
Ring magnet radii 30.00 mm 34.00 mm  magnet height 15.00 mm
Magnet top to target surface 15.00 mm  remanence 1.2 T
Loops per current sheet 40  sheets 3
B_z at target centre 68.22 mT
  surface r 10.00 mm  psi 2.620 T mm2  B_r 36.37 mT  B_z 38.59 mT
  surface r 15.00 mm  psi 4.228 T mm2  B_r 38.64 mT  B_z 14.70 mT
  surface r 20.00 mm  psi 4.529 T mm2  B_r 33.13 mT  B_z -6.17 mT
  surface r 25.00 mm  psi 2.824 T mm2  B_r 22.08 mT  B_z -22.68 mT
  surface r 30.00 mm  psi -1.064 T mm2  B_r 6.25 mT  B_z -31.98 mT
Racetrack radius 18.42 mm  charge model 18.42 mm
Field at racetrack 35.50 mT
psi at racetrack 4.625 T mm2, flux 29.06 uWb
Radius of the maximum of A_phi itself 13.69 mm
Roots on target 1  next root outward 61.61 mm
Line curvature at racetrack -0.1135 per mm, radius 8.81 mm
Loop below/above surface by 10.00 mm : common root 25.23 mm
  curvature below -0.0814, above 0.0814 per mm
Axial null height 21.93 mm  separatrix outer foot 28.85 mm
Traced line psi/psi_max 0.6, psi 2.775 T mm2
  feet 10.40 mm 25.09 mm  top r,z 17.81 mm 3.45 mm
  line point r 12.85 mm  z 1.95 mm
  line point r 15.30 mm  z 3.07 mm
  line point r 17.75 mm  z 3.45 mm
  line point r 20.19 mm  z 3.11 mm
  line point r 22.64 mm  z 2.01 mm
  outer foot by integrating B direction 25.09 mm
Sheath 350.0 V over 1.00 mm  orbit time 200 ns
  electron from r 14.42 mm  range 14.37 mm 23.12 mm  mean r 18.78 mm
    mean z 1.29 mm  max z 2.61 mm  crossings 120  turns -8.65
  electron from r 22.42 mm  range 15.06 mm 22.48 mm  mean r 18.79 mm
    mean z 1.60 mm  max z 3.09 mm  crossings 112  turns -7.93
Momentum error 0.010 %, energy error 1.656 %
Electron gyroradius at full voltage 1.78 mm
Ar+ gyroradius at full voltage 479.54 mm
B_z = 0 radius at mean electron height 1.45 mm is 18.19 mm
No yoke: radius 19.00 mm  field 29.70 mT
Recoil susceptibility 0.05: factors core 0.9911 ring 0.9949
  radius 18.40 mm  field 35.24 mT
Heating 40 K at -0.12 %/K: field 33.80 mT
Drift current 5.0 A: radius 18.44 mm  field 34.79 mT
Eroded by 3.00 mm : radius 18.81 mm  field 48.70 mT
tests ok
```
